# Hydrogen diffusion slowed by fast reversible trapping: verification in Python

```python
"""
Result under test: hydrogen exchanging quickly with sparse, nearly empty traps
diffuses with D_eff = D/(1+K), K = trapped/mobile concentration at equilibrium.

Symbols: D mobile diffusivity, N trap density, b = capture rate of a mobile atom
by empty traps, r = release rate, K = b/r, q = wavenumber, a = D q^2,
theta = trap occupancy, R = capture radius, L = film thickness, h0 = initial
total hydrogen. Internal units of the film: nm, s, eV.
Example: neutral atomic H in a thick thermal SiO2 film; rough or model inputs.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq

kB = const.k / const.e                      # eV/K

# ---------- inputs of the example ----------
T = 400.0                                   # K
L = 500.0                                   # nm
D0_cm = 1e-4                                # cm^2/s
E_m = 0.20                                  # eV, migration
E_b = 0.55                                  # eV, binding to a trap
N_cm, Ni_cm, h0_cm = 1e18, 2e22, 1e13       # cm^-3
R = 0.3                                     # nm
sigma = 0.03                                # eV, spread of binding energies
w_site, w_trap, w_saddle, w_barrier = 0.030, 0.080, 0.050, 0.050  # eV, for H

kT = kB * T
N, h0 = N_cm * 1e-21, h0_cm * 1e-21         # nm^-3


def mobile_D_cm(beta):
    return D0_cm * np.exp(-beta * E_m)


def trap_ratio(beta):
    return N_cm / Ni_cm * np.exp(beta * E_b)


D_cm, K = mobile_D_cm(1 / kT), trap_ratio(1 / kT)
D = D_cm * 1e14                             # nm^2/s
D_eff = D / (1 + K)
b = 4 * np.pi * R * D * N
r = b / K
a = D * (np.pi / L) ** 2
trap_length = 1 / np.sqrt(4 * np.pi * R * N)
theta = h0 * K / (1 + K) / N

# ---------- slow decay rate of the lowest film mode, by diagonalization ----------
exchange = np.array([[-a - b, r], [b, -r]])
slow = np.min(-np.linalg.eigvals(exchange).real)
eps = (np.pi * trap_length / L) ** 2 * (K / (1 + K)) ** 2
mode_ratio = slow / (D_eff * (np.pi / L) ** 2)
assert abs(mode_ratio - (1 - eps)) < 2 * eps ** 2   # next order of the expansion

# ---------- hopping lattice: one deep site in a repeated cell ----------
cell, phase, depth_factor = 200, 0.1, 3980.0
escape = np.ones(cell)
escape[0] = 1 / depth_factor                # hop rate to each neighbour


def hopping_matrix(phi):
    W = np.zeros((cell, cell), complex)
    for j in range(cell):
        W[j, j] -= 2 * escape[j]
        W[(j + 1) % cell, j] += escape[j] * (np.exp(1j * phi) if j == cell - 1 else 1)
        W[(j - 1) % cell, j] += escape[j] * (np.exp(-1j * phi) if j == 0 else 1)
    return W


vals, vecs = np.linalg.eig(hopping_matrix(0.0))
stationary = vecs[:, np.argmin(abs(vals))]
stationary = (stationary / stationary.sum()).real
K_lattice = stationary[0] / stationary[1:].sum()
assert abs(K_lattice / (depth_factor / (cell - 1)) - 1) < 1e-5
lattice_rate = np.min(abs(np.linalg.eigvals(hopping_matrix(phase))))
D_lattice = lattice_rate * (cell / phase) ** 2      # trap-free value is 1
lattice_ratio = D_lattice * (1 + K_lattice)
assert abs(lattice_ratio - 1) < 2 / cell    # trap fraction 1/cell is not zero

# ---------- mean-square displacement at arbitrary exchange speed ----------
Kt, rt, tt, dq = 3.0, 1.0, 2.0, 1e-3


def msd_from_generating_function(p0):
    M = np.array([[-dq ** 2 - Kt * rt, rt], [Kt * rt, -rt]])
    return 2 * (1 - (expm(M * tt) @ np.array([p0, 1 - p0])).sum()) / dq ** 2


for p0 in (1.0, 0.0, 1 / (1 + Kt)):
    S = rt * (1 + Kt)
    law = 2 * (tt / (1 + Kt) + (p0 - 1 / (1 + Kt)) * (1 - np.exp(-S * tt)) / S)
    assert abs(msd_from_generating_function(p0) / law - 1) < 1e-4

# ---------- partly filled traps: linearize the nonlinear rate numerically ----------
K_fill, th, small_a, d = 50.0, 0.4, 1e-4, 1e-6


def net_capture(c, s):                      # trap density 1, release rate 1
    return K_fill * c * (1 - s) - s


c_bg = brentq(lambda c: net_capture(c, th), 0, 1)
g_c = (net_capture(c_bg + d, th) - net_capture(c_bg - d, th)) / (2 * d)
g_s = (net_capture(c_bg, th + d) - net_capture(c_bg, th - d)) / (2 * d)
fill_slow = np.min(-np.linalg.eigvals([[-small_a - g_c, -g_s], [g_c, g_s]]).real)
fill_D = fill_slow / small_a
assert abs(fill_D * (1 + K_fill * (1 - th) ** 2) - 1) < 1e-3

# ---------- outdiffusion from the film: full rate equations ----------
n = 100
dx = L / 2 / n


def film_half_time(speed, pairing):
    """Half-loss time (s) and fraction paired by then; film centre reflects."""
    def rhs(t, y):
        c, s = y[:n], y[n:2 * n]
        flux = np.zeros(n + 1)
        flux[1:n] = -D * np.diff(c) / dx
        flux[n] = 2 * D * c[-1] / dx
        trap = speed * (b * c * (1 - s * h0 / N) - r * s)
        p = pairing * 4 * np.pi * R * D * h0 * c
        dc = -np.diff(flux) / dx - trap - p * (2 * c + s)
        ds = trap - p * s
        return np.concatenate([dc, ds, [np.mean(2 * p * (c + s))]])

    start = np.concatenate([np.full(n, 1 / (1 + K)), np.full(n, K / (1 + K)), [0.0]])
    t_end = 0.3 * L ** 2 / D_eff
    sol = solve_ivp(rhs, (0, t_end), start, method="BDF", rtol=1e-6,
                    atol=1e-10, dense_output=True)
    assert sol.success
    t_half = brentq(lambda t: sol.sol(t)[:2 * n].sum() / n - 0.5, 0, t_end)
    return t_half, sol.sol(t_half)[-1]


def retained(tau):                          # Fick's law, tau = D_eff t / L^2
    m = np.arange(1, 400, 2)
    return np.sum(8 / (np.pi * m) ** 2 * np.exp(-(np.pi * m) ** 2 * tau))


tau_half = brentq(lambda x: retained(x) - 0.5, 1e-3, 1)
t_fick = tau_half * L ** 2 / D_eff
t_free = tau_half * L ** 2 / D
t_full, _ = film_half_time(1.0, 0.0)
t_slow, _ = film_half_time(0.01, 0.0)
t_pair, paired = film_half_time(1.0, 1.0)
assert 0 < t_full / t_fick - 1 < 0.05       # finite exchange rate delays loss
assert t_slow / t_fick > 1.3                # same K, slow exchange: law fails
pair_bound = 8 * np.pi * R * h0 * tau_half * L ** 2
assert 0.3 < paired / pair_bound < 1.05     # bound uses the initial concentration

# ---------- apparent activation energy ----------
beta, db = 1 / kT, 1e-3


def log_D_eff(x):
    return np.log(mobile_D_cm(x) / (1 + trap_ratio(x)))


E_app = E_m + E_b * K / (1 + K)
E_num = -(log_D_eff(beta + db) - log_D_eff(beta - db)) / (2 * db)
assert abs(E_num - E_app) < 1e-6

# ---------- Gaussian spread of binding energies, cut at four sigma ----------
z = np.linspace(-4, 4, 161)
weight = np.exp(-z ** 2 / 2)
weight /= weight.sum()
b_i, r_i = b * weight, r * np.exp(-sigma * z / kT)
K_sum = np.sum(b_i / r_i)
spread_factor = np.exp((sigma / kT) ** 2 / 2)
assert abs(K_sum / (K * spread_factor) - 1) < 0.01  # cut tail
arrow = np.diag(np.concatenate([[a + b], r_i]))
arrow[0, 1:] = arrow[1:, 0] = -np.sqrt(b_i * r_i)
spread_mode_ratio = np.linalg.eigvalsh(arrow)[0] * (1 + K_sum) / a
assert abs(spread_mode_ratio - 1) < 0.05    # finite exchange rate of deep traps

# ---------- isotope effect: harmonic wells and parabolic barrier ----------
mass_H = const.m_p + const.m_e
mass_D = const.physical_constants["deuteron mass"][0] + const.m_e
mass_ratio = mass_D / mass_H


def Z(u):
    return 1 / (2 * np.sinh(u / 2))


def tunnel(u):
    return (u / 2) / np.sin(u / 2)


def isotope_ratios(temperature):
    """Deuterium/hydrogen ratios of mobile diffusivity and of K."""
    jump, trap = [], []
    for m in (1.0, mass_ratio):
        us, ut, ud, ub = (w / (kB * temperature * np.sqrt(m))
                          for w in (w_site, w_trap, w_saddle, w_barrier))
        jump.append(tunnel(ub) * Z(ud) ** 2 / Z(us) ** 3)
        trap.append((Z(ut) / Z(us)) ** 3)
    return jump[1] / jump[0], trap[1] / trap[0]


levels = np.arange(2000)
for w in (w_site, w_trap, w_saddle):
    assert abs(np.exp(-w / kT * (levels + 0.5)).sum() / Z(w / kT) - 1) < 1e-10
tunnel_H, tunnel_D = tunnel(w_barrier / kT), tunnel(w_barrier / kT / mass_ratio ** 0.5)
for u, formula in ((w_barrier / kT, tunnel_H),
                   (w_barrier / kT / mass_ratio ** 0.5, tunnel_D)):
    numeric = quad(lambda y: np.exp(-y) / (1 + np.exp(-2 * np.pi * y / u)),
                   -40, 60, points=[0], limit=400)[0]
    assert abs(numeric / formula - 1) < 1e-6
hot_D, hot_K = isotope_ratios(100 * T)      # classical limit
assert abs(hot_D * np.sqrt(mass_ratio) - 1) < 1e-3 and abs(hot_K - 1) < 1e-3
ratio_D, ratio_K = isotope_ratios(T)
ratio_eff = ratio_D * (1 + K) / (1 + ratio_K * K)

# ---------- output ----------
print(f"Temperature: {T:.0f} K; kT = {kT:.5f} eV")
print(f"Film thickness: {L:.0f} nm; capture radius: {R:.1f} nm")
print(f"Diffusion prefactor: {D0_cm:.1e} cm^2/s; migration energy: {E_m:.2f} eV")
print(f"Trap binding energy: {E_b:.2f} eV")
print(f"Trap density: {N_cm:.1e} cm^-3; ordinary sites: {Ni_cm:.1e} cm^-3")
print(f"Initial total hydrogen: {h0_cm:.1e} cm^-3 = {h0_cm * L * 1e-7:.1e} cm^-2")
print(f"Mobile diffusivity D: {D_cm:.3e} cm^2/s")
print(f"Trapped-to-mobile ratio K: {K:.1f}")
print(f"Effective diffusivity D/(1+K): {D_eff * 1e-14:.3e} cm^2/s")
print(f"Capture rate b: {b:.3e} 1/s; release rate r: {r:.1f} 1/s")
print(f"Trapping length: {trap_length:.2f} nm")
print(f"Lowest mode: D q^2 = {a:.1f} 1/s; exact slow rate = {slow:.4f} 1/s")
print(f"Lowest mode: epsilon = {eps:.5f}; exact/effective rate = {mode_ratio:.5f}")
print(f"Half-loss reduced time D_eff t/L^2: {tau_half:.5f}")
print(f"Half-loss time without traps: {t_free * 1e3:.4f} ms")
print(f"Half-loss time, effective diffusivity: {t_fick:.4f} s")
print(f"Half-loss time, full rate equations: {t_full:.4f} s")
print(f"  ratio full/effective: {t_full / t_fick:.4f}")
print(f"Half-loss time, exchange 100 times slower: {t_slow:.4f} s")
print(f"  ratio slow/effective: {t_slow / t_fick:.3f}")
print(f"Apparent activation energy, if E_b is constant: {E_app:.4f} eV")
print(f"Initial trap occupancy: {theta:.2e}")
print(f"Half-loss time with pairing into H2: {t_pair:.4f} s")
print(f"Fraction paired by half-loss: {paired:.2e}; estimate: {pair_bound:.2e}")
print(f"Capture radius/trapping length: {R / trap_length:.4f}")
print(f"Binding-energy spread: {sigma:.3f} eV; K multiplied by {spread_factor:.3f}")
print(f"  with spread, exact/effective mode rate: {spread_mode_ratio:.4f}")
print(f"Lattice test: K = {K_lattice:.3f}; D_eff/D = {D_lattice:.5f}")
print(f"  lattice D_eff (1+K)/D: {lattice_ratio:.4f}; trap fraction: {1 / cell:.4f}")
print(f"Filling test: K = {K_fill:.0f}, occupancy = {th:.1f}, D_app/D = {fill_D:.5f}")
print(f"  empty-trap value 1/(1+K): {1 / (1 + K_fill):.5f}")
print(f"H quanta, site and trap: {w_site * 1e3:.0f}, {w_trap * 1e3:.0f} meV")
print(f"H quanta, saddle and barrier: {w_saddle * 1e3:.0f}, {w_barrier * 1e3:.0f} meV")
print(f"Mass ratio D/H: {mass_ratio:.4f}; classical D ratio: {mass_ratio ** -0.5:.4f}")
print(f"Tunnelling factor: H {tunnel_H:.4f}, deuterium {tunnel_D:.4f}")
print(f"Deuterium/H mobile diffusivity: {ratio_D:.4f}")
print(f"Deuterium/H trapped-to-mobile ratio: {ratio_K:.4f}")
print(f"Deuterium/H effective diffusivity: {ratio_eff:.4f}")
print(f"Deuterium effective diffusivity: {ratio_eff * D_eff * 1e-14:.3e} cm^2/s")
print("PASS")
```

Running it gives:

```
Temperature: 400 K; kT = 0.03447 eV
Film thickness: 500 nm; capture radius: 0.3 nm
Diffusion prefactor: 1.0e-04 cm^2/s; migration energy: 0.20 eV
Trap binding energy: 0.55 eV
Trap density: 1.0e+18 cm^-3; ordinary sites: 2.0e+22 cm^-3
Initial total hydrogen: 1.0e+13 cm^-3 = 5.0e+08 cm^-2
Mobile diffusivity D: 3.021e-07 cm^2/s
Trapped-to-mobile ratio K: 425.3
Effective diffusivity D/(1+K): 7.086e-10 cm^2/s
Capture rate b: 1.139e+05 1/s; release rate r: 267.8 1/s
Trapping length: 16.29 nm
Lowest mode: D q^2 = 1192.5 1/s; exact slow rate = 2.7687 1/s
Lowest mode: epsilon = 0.01042; exact/effective rate = 0.98968
Half-loss reduced time D_eff t/L^2: 0.04918
Half-loss time without traps: 0.4070 ms
Half-loss time, effective diffusivity: 0.1735 s
Half-loss time, full rate equations: 0.1756 s
  ratio full/effective: 1.0123
Half-loss time, exchange 100 times slower: 0.4475 s
  ratio slow/effective: 2.579
Apparent activation energy, if E_b is constant: 0.7487 eV
Initial trap occupancy: 9.98e-06
Half-loss time with pairing into H2: 0.1754 s
Fraction paired by half-loss: 4.92e-04; estimate: 9.27e-04
Capture radius/trapping length: 0.0184
Binding-energy spread: 0.030 eV; K multiplied by 1.460
  with spread, exact/effective mode rate: 0.9779
Lattice test: K = 20.000; D_eff/D = 0.04782
  lattice D_eff (1+K)/D: 1.0043; trap fraction: 0.0050
Filling test: K = 50, occupancy = 0.4, D_app/D = 0.05263
  empty-trap value 1/(1+K): 0.01961
H quanta, site and trap: 30, 80 meV
H quanta, saddle and barrier: 50, 50 meV
Mass ratio D/H: 1.9985; classical D ratio: 0.7074
Tunnelling factor: H 1.0934, deuterium 1.0453
Deuterium/H mobile diffusivity: 0.7028
Deuterium/H trapped-to-mobile ratio: 1.3086
Deuterium/H effective diffusivity: 0.5374
Deuterium effective diffusivity: 3.808e-10 cm^2/s
PASS
```
